\section*{Why equilibrium fixes the electron flux from metal to semiconductor}

\section{Three metals, one flux}

Three model metals are placed in turn against the same semiconductor. One has free-electron mass and a Fermi energy of 5.5 eV; another has mass $2.5m_0$ and a Fermi energy of 3.0 eV; the third has a cosine band. At 300 K, with a barrier of 0.80 eV, a direct count of the electrons entering the semiconductor gives $2.63\times10^{-8}\ \mathrm{A/cm^2}$ for each of them. Why do the metal's mass and band shape drop out?

The shortest answer avoids the metal's bands altogether. At equilibrium, the flux leaving the metal must cancel the flux arriving from the semiconductor, and the latter is easy to calculate. If bias leaves unchanged the metal's electron distribution, the barrier seen from the metal and the chance of crossing it, the equilibrium value still holds under bias. A count inside the metal then shows how the cancellation happens, and when the metal matters after all.

\section{The flux from the semiconductor}

The semiconductor is n-type, non-degenerate and has an isotropic parabolic band of mass $m$. Its donors, of density $N_d$, are all ionised. Let $\phi_B$ be the energy of the barrier top above the metal's Fermi level, and let $V>0$ denote forward bias. I write $J_{sm}$ and $J_{ms}$ for the magnitudes of the electron fluxes, multiplied by the elementary charge $q$, from semiconductor to metal and from metal to semiconductor. The net current $J=J_{sm}-J_{ms}$ is positive in forward bias. Holes are left out.

In the semiconductor bulk, the band edge lies above the Fermi level by
\begin{equation}
\xi=kT\ln\frac{N_c}{N_d},\qquad
N_c=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}.
\end{equation}
At zero bias the bands therefore bend by $qV_{bi}=\phi_B-\xi$. Forward bias raises the bulk relative to the metal and leaves a climb of $q(V_{bi}-V)>0$.

An electron reaches the top if its velocity towards the metal exceeds $v_0$, where $mv_0^2/2=q(V_{bi}-V)$. Suppose that every electron reaching the top crosses, and that transport through the depletion layer is fast enough to keep the supply at the top close to its equilibrium form. The Maxwell distribution then gives
\begin{align}
J_{sm}(V)&=qN_d\sqrt{\frac{m}{2\pi kT}}
\int_{v_0}^{\infty}v\,e^{-mv^2/2kT}\,dv\nonumber\\
&=qN_d\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}\,e^{-mv_0^2/2kT}\nonumber\\
&=qN_d\sqrt{\frac{kT}{2\pi m}}\;e^{-q(V_{bi}-V)/kT}.
\end{align}
Now put $N_d=N_ce^{-\xi/kT}$. The exponents combine through $\xi+qV_{bi}=\phi_B$, and the prefactor becomes
\begin{equation}
2q\frac{(2\pi mkT)^{3/2}}{h^3}\sqrt{\frac{kT}{2\pi m}}
=\frac{4\pi qm(kT)^2}{h^3}.
\end{equation}
Hence
\begin{equation}
J_{sm}(V)=J_0e^{qV/kT},\qquad
J_0=A^*T^2e^{-\phi_B/kT},\qquad
A^*=\frac{4\pi qmk^2}{h^3}.
\label{eq:semi}
\end{equation}
The doping has disappeared: fewer donors mean fewer electrons, but also a smaller climb from the bulk to the same barrier top.

The example uses $m=0.067m_0$ and $N_d=10^{15}\ \mathrm{cm^{-3}}$. Since $N_d/N_c=0.0023$, Maxwell statistics are appropriate. With $kT=0.02585$ eV and $A^*=8.05\ \mathrm{A/(cm^2K^2)}$,
\begin{equation}
J_0=8.052\times(300)^2\times3.636\times10^{-14}
=2.63\times10^{-8}\ \mathrm{A/cm^2}.
\end{equation}

\section{Equilibrium supplies the other flux}

At $V=0$ the two materials share one temperature and one Fermi level. Detailed balance requires the electron fluxes across the barrier to cancel. Therefore
\begin{equation}
J_{ms}(0)=J_{sm}(0)=J_0 .
\label{eq:balance}
\end{equation}
No metal band has entered.

Equation (\ref{eq:balance}) alone says nothing about a biased contact. The extension rests on what determines $J_{ms}$: the occupation of the metal's states relative to its own Fermi level, the height of the barrier above that level, and the chance of crossing. If bias leaves all three unchanged, then
\begin{equation}
J_{ms}(V)=J_{ms}(0)=J_0.
\label{eq:constant}
\end{equation}
From the semiconductor side things are different. The bulk band edge and its Fermi level move together relative to the barrier top, so the climb changes by $qV$.

Subtracting the two fluxes gives
\begin{equation}
J(V)=J_0\left(e^{qV/kT}-1\right).
\end{equation}
At $+0.3$ V the semiconductor flux has grown to $2.89\times10^{-3}\ \mathrm{A/cm^2}$, and the metal's flux is negligible beside it. At $-1$ V the semiconductor flux is negligible, and the net current is $-2.63\times10^{-8}\ \mathrm{A/cm^2}$. In this model the reverse saturation current is thus the metal's flux seen on its own.

Near zero bias both fluxes matter. Expanding the exponential for $|qV|\ll kT$ gives $J\simeq J_0qV/kT$, so the resistance for unit area is
\begin{equation}
\frac{kT}{qJ_0}=\frac{0.02585\ \mathrm{V}}
{2.63\times10^{-8}\ \mathrm{A/cm^2}}
\simeq9.8\times10^5\ \Omega\,\mathrm{cm^2}.
\end{equation}
The current vanishes at $V=0$ because two equal fluxes cancel, not because crossings stop.

\section{What happens inside the metal}

The same flux can be counted from the metal's side. Measure energy $E$ from its Fermi level, and let $z$ point into the semiconductor. For a smooth interface, energy and the transverse wavevector $\mathbf{k}_\parallel$ are conserved. An electron can enter only if
\begin{equation}
E\geq\phi_B+\frac{\hbar^2k_\parallel^2}{2m},
\label{eq:floor}
\end{equation}
because the semiconductor must supply the transverse kinetic energy belonging to that wavevector with \emph{its own} mass.

Including spin, the incident flux with full transmission is
\begin{equation}
J_{ms}=\frac{2q}{(2\pi)^3}\int d^2k_\parallel
\int dk_z\,v_z f(E),\qquad
v_z=\frac1\hbar\frac{\partial E}{\partial k_z},
\end{equation}
restricted to allowed electrons moving towards the interface. At fixed $\mathbf{k}_\parallel$, $v_zdk_z=dE/\hbar$. A flat band has many states per unit energy, but its electrons move slowly; a steep band has fewer states and faster electrons. The two effects cancel.

Suppose that, as in the three metals, one branch moving towards the interface covers the required energies at each $\mathbf{k}_\parallel$. Since $\phi_B/kT\simeq31$, the Fermi function is very nearly $e^{-E/kT}$. Then
\begin{align}
J_{ms}&=\frac{2q}{(2\pi)^3\hbar}\int d^2k_\parallel
\int_{\phi_B+\hbar^2k_\parallel^2/2m}^{\infty}e^{-E/kT}dE\nonumber\\
&=\frac{2q\,kT}{(2\pi)^3\hbar}e^{-\phi_B/kT}
\int e^{-\hbar^2k_\parallel^2/2mkT}\,d^2k_\parallel\nonumber\\
&=\frac{2q\,kT}{(2\pi)^3\hbar}\,
\frac{2\pi mkT}{\hbar^2}\,e^{-\phi_B/kT}
=\frac{4\pi qm(kT)^2}{h^3}e^{-\phi_B/kT}.
\end{align}
The last equality uses $\hbar=h/2\pi$. The result is $J_0$, with the semiconductor's mass. The metal's dispersion has cancelled in the longitudinal integral, and the semiconductor's states have set the limits of the transverse one.

The final-state condition is essential. Suppose that, for the first metal, we instead admitted every electron whose \emph{normal} energy exceeds the barrier. Its free-electron mass would replace $m$ in (\ref{eq:floor}), and the flux would rise by $m_0/m=1/0.067=14.9$, to $3.93\times10^{-7}\ \mathrm{A/cm^2}$. At zero bias this would leave a net electron flow out of the metal equivalent to
\begin{equation}
(3.93-0.26)\times10^{-7}=3.67\times10^{-7}\ \mathrm{A/cm^2}.
\end{equation}
Such a steady equilibrium current is impossible. The zero-current condition thus shows that the count is wrong, though not by itself which rule is missing.

\section{When the metal returns}

The balance between the fluxes is more general than the value of $A^*$. Consider a metal whose Fermi level lies in bands that provide no states at the energies and transverse wavevectors needed here. Let its first usable band start at $\phi_B+\Delta$, with $\Delta=0.02$ eV and mass $m_g=0.05m_0$. Because $m_g<m$, the metal's lower energy limit, $\phi_B+\Delta+\hbar^2k_\parallel^2/2m_g$, lies above the semiconductor's limit at every $k_\parallel$. Repeating the integrals with this new limit gives
\begin{equation}
\frac{J_{ms}}{J_0}=\frac{m_g}{m}e^{-\Delta/kT}
=\frac{0.05}{0.067}e^{-0.02/0.02585}=0.344.
\end{equation}
Semiconductor electrons without a matching metal state are turned back too. Separate counts from the two sides both give $9.07\times10^{-9}\ \mathrm{A/cm^2}$. The simple prefactor fails, while $J_{ms}=J_{sm}(0)$ survives.

Quantum reflection acts in a similar way. At an abrupt step, let $v_m$ and $v_s$ be the normal velocities in metal and semiconductor. For a wave incident from the metal, continuity of the wavefunction and of its derivative divided by the mass gives
\begin{equation}
1+r=t,\qquad v_m(1-r)=v_st.
\end{equation}
Eliminating $r=t-1$ gives $t=2v_m/(v_m+v_s)$. The transmitted fraction of the flux is
\begin{equation}
\mathcal T=\frac{v_s}{v_m}t^2
=\frac{4v_mv_s}{(v_m+v_s)^2}.
\end{equation}
Exchanging $v_m$ and $v_s$ leaves it unchanged, so it is the same in both directions. Averaged over the thermal flux, it is 0.55 for the first metal and 0.78 for the second. If the band edge stays level behind the step, their one-way equilibrium fluxes become about $1.4\times10^{-8}$ and $2.0\times10^{-8}\ \mathrm{A/cm^2}$. The slope of the band edge in a depletion layer changes these values. They also rest on the matching rule, which is only a model of a metal--semiconductor face: if the derivative itself is taken as continuous, without division by the mass, the averages drop to about 0.06 and 0.05.

The metal's band structure can therefore affect the current through the probability of crossing. What equilibrium guarantees is that the same factor appears in both fluxes. To predict its size one must know the interface, or take the factor from a measured semiconductor flux.

\section{How constant is the barrier?}

Most of the applied voltage falls across the depletion layer because the metal screens so strongly. With semiconductor permittivity $\epsilon=\epsilon_r\epsilon_0$, the peak field in the depletion approximation is
\begin{equation}
F=\sqrt{\frac{2qN_d(V_{bi}-V)}{\epsilon}}.
\end{equation}
For $\epsilon_r=12.9$ it is 0.0134 MV/cm at zero bias. Continuity of electric displacement makes the field just inside the metal $\epsilon_rF$. If it decays as $e^{-s/\lambda}$ with depth $s$, the potential drop is $\epsilon_rF\lambda$. The Thomas--Fermi estimate for the first metal is $\lambda=0.0588$ nm, which makes the drop only about 1.0 mV. It rises to 1.6 mV at $-1$ V. An insulating film between the materials would take a further share of the voltage and weaken (\ref{eq:constant}).

The image force causes a larger shift. An electron at distance $x$ from the metal has the additional energy
\begin{equation}
U(x)=-\frac{q^2}{16\pi\epsilon x}-qFx,
\end{equation}
where the field is treated as constant near the interface. Setting $dU/dx=0$ gives $x_m^2=q/(16\pi\epsilon F)$. The two terms are equal there, so the barrier is lowered by
\begin{equation}
\delta=2qFx_m=q\sqrt{\frac{qF}{4\pi\epsilon}}.
\end{equation}
This is 12.2 meV at zero bias and 15.5 meV at $-1$ V. The stated $\phi_B=0.80$ eV is the actual top at zero bias, so only the \emph{change} matters here. Together with the change in the metal's surface potential, which acts in the same direction, the barrier falls by 3.85 meV. The last digit is not secure: refining the field beyond the depletion approximation, or measuring the band bending from the unlowered barrier, shifts this value by up to 0.04 meV. For classical passage over the top, the metal's flux then grows by
\begin{equation}
e^{3.85/25.85}=1.16,
\end{equation}
which raises it to about $3.1\times10^{-8}\ \mathrm{A/cm^2}$.

Equilibrium reasoning is still useful in this case, but it must be applied to the barrier present at the chosen bias:
\begin{equation}
J_{ms}(V)=A^*T^2e^{-\phi_B(V)/kT}.
\end{equation}
This is the flux that would balance in an imagined equilibrium contact with the same barrier top. Using the zero-bias height at $-1$ V would miss the 16\% increase. The formula assumes that every electron above the top crosses and none below it does. The chance of crossing also grows with the field: with the abrupt step of the previous section added and the wave equation solved through the whole barrier, the increase is nearer 21\% for the first metal and 25\% for the second.

\section{The numbers beside a real contact}

The parameters are rough values for a metal on lightly doped n-type GaAs. Heavier doping would increase the field and with it image lowering and tunnelling. Here a semiclassical estimate of tunnelling and reflection at the smooth barrier top, which leaves out the reflection at an abrupt metal face treated earlier, multiplies the flux by 1.02 at zero bias and 1.05 at $-1$ V, relative to classical passage over the same top. These factors show only the order of size: an electron of energy $kT$ has a wavelength of about 30 nm, while the top lies only 4.6 nm from the metal at zero bias and 3.6 nm at $-1$ V, so the semiclassical method is outside its proper range and the two kinds of reflection cannot be cleanly separated. A rough non-parabolicity of $0.6\ \mathrm{eV^{-1}}$ adds 3\%. The field at $-1$ V is about 5\% of a rough breakdown field of 0.4 MV/cm. Real barriers also vary with surface preparation and from place to place. A uniform error of 0.05 eV in $\phi_B$ would change $J_0$ by $e^{0.05/0.02585}\simeq7$, far more than these corrections. Generation in the depletion layer and leakage at the contact edge are not included, so a measured reverse current need not equal $J_0$.

Finite transport through the depletion layer affects the two fluxes differently. Let $n$ measure the supply at the barrier top: it is the density of a full Maxwell distribution that would send the same flux into the metal. Its equilibrium value is $n_0$, and for unlimited supply it is $n_V=n_0e^{qV/kT}$. Let $v_R=A^*T^2/(qN_c)$ be the emission velocity and $v_D$ an effective supply velocity. In steady state,
\begin{equation}
J=qv_R(n-n_0)=qv_D(n_V-n).
\end{equation}
The second equality gives $n=(v_Rn_0+v_Dn_V)/(v_R+v_D)$, and hence
\begin{equation}
J=\frac{qv_R(n_V-n_0)}{1+v_R/v_D}.
\end{equation}
In the example $v_R=1.04\times10^7$ cm/s, whatever the bias. Taking $v_D$ as a rough mobility of $8000\ \mathrm{cm^2/(V\,s)}$ times the peak field at $+0.3$ V gives $7.8\times10^7$ cm/s. This is a coefficient in the supply equation, not a speed at which electrons drift. Since $n\gg n_0$, nearly all electrons at the top are moving towards the metal. If they form half of a Maxwell distribution, their actual density is $n/2$ and their mean velocity is $J/(qn/2)\simeq2v_R$. The net current is then 0.88 of the ideal value, or about $2.5\times10^{-3}\ \mathrm{A/cm^2}$, with the barrier kept at 0.80 eV. The weaker field at $+0.3$ V raises the barrier by about 2 meV, which would take off a further 8\%. This number illustrates the formula and is not a prediction for GaAs: the mobility implies a mean free path of about 130 nm, whereas the barrier falls by $kT$ within about 30 nm, too short a distance for a mobility to describe the motion. With the barrier height held fixed, the metal's contribution, $qv_Rn_0=J_0$, is unchanged; it is the semiconductor's supply that has fallen below its ideal value.

Temperature changes the equilibrium reference itself. With the barrier held at 0.80 eV, $J_0$ at 350 K is $2.98\times10^{-6}\ \mathrm{A/cm^2}$, 113 times its value at 300 K. Both one-way fluxes at zero bias grow by that factor, and their difference remains zero. The numerical output lists the main quantities used here.

\section*{Table of computed values}
\begin{verbatim}
Temperature: 300 K; kT: 0.02585 eV
Barrier from metal: 0.80 eV; mass: 0.067 m0
Relative permittivity: 12.9; doping: 1.0e+15 cm^-3
Effective density of states Nc: 4.352e+17 cm^-3
Bulk band edge above Fermi level: 0.1571 eV
Built-in potential: 0.6429 V
Richardson constant A*: 8.052 A/(cm^2 K^2)
Boltzmann factor exp(-phi/kT): 3.6357e-14
Formula A*T^2 exp(-phi/kT): 2.6346e-08 A/cm^2
Bulk Maxwell count, V=0: 2.6346e-08 A/cm^2
Metal 1: mass 1.0 m0, Fermi energy 5.5 eV
Metal 2: mass 2.5 m0, Fermi energy 3.0 eV
Direct count from metal 1: 2.6346e-08 A/cm^2
Direct count from metal 2: 2.6346e-08 A/cm^2
Direct count from cosine metal: 2.6346e-08 A/cm^2
Count without final-state rule: 3.9323e-07 A/cm^2
  ratio to correct flux: 14.93
Gapped model: edge 0.02 eV above barrier, mass 0.05 m0
  metal to semiconductor: 9.0704e-09 A/cm^2
  semiconductor to metal: 9.0704e-09 A/cm^2
  ratio to ungapped flux: 0.344
Semiconductor flux at +0.3 V: 2.8873e-03 A/cm^2
Net current at +0.3 V: 2.8873e-03 A/cm^2
Net current at -1 V: -2.6346e-08 A/cm^2
Mean step transmission, metal 1: 0.548
Mean step transmission, metal 2: 0.776
Peak field at 0 V: 0.0134 MV/cm
Peak field at -1 V: 0.0215 MV/cm
Depletion width at 0 V: 957 nm
Image lowering at 0 V: 12.23 meV
Image lowering at -1 V: 15.47 meV
Metal screening length: 0.0588 nm
Potential drop in metal at 0 V: 1.019 mV
Potential drop in metal at -1 V: 1.629 mV
Total barrier fall, 0 to -1 V: 3.85 meV
  resulting flux factor: 1.161
Semiclassical tunnelling/reflection factor, 0 V: 1.024
Semiclassical tunnelling/reflection factor, -1 V: 1.054
Non-parabolicity (rough input): 0.6 eV^-1
  flux factor: 1.0310
Mobility (rough input): 8000 cm^2/(V s)
Emission velocity: 1.039e+07 cm/s
Drift velocity estimate at +0.3 V: 7.847e+07 cm/s
  net-current factor: 0.883
Bulk occupation scale Nd/Nc: 2.30e-03
Breakdown field (rough input): 0.4 MV/cm
  peak field at -1 V / breakdown: 0.054
Flux at 350 K, same barrier: 2.9821e-06 A/cm^2
  ratio to flux at 300 K: 113.2
\end{verbatim}
